# The CASSCF Orbital Gradient from Two Fock Matrices and the Q Matrix: a numerical check

```python
"""
CASSCF orbital gradient from inactive and active Fock matrices and Q.

Result under test, for real orbitals and a fixed real CI vector:
    dE/dkappa_mn = 2 (F_mn - F_nm),   orbitals rotate as C exp(-kappa)
    F_in = 2 (FI_ni + FA_ni)             i inactive (doubly occupied)
    F_vn = sum_w D_vw FI_nw + Q_vn       v, w, x, y active
    F_an = 0                             a virtual (empty)
    Q_vn = sum_wxy d_vwxy (nw|xy)        n any orbital
D, d: one- and two-electron density matrices, D_pq = <E_pq>,
d_pqrs = <E_pq E_rs - delta_qr E_ps>.  FI, FA: inactive and active Fock
matrices, built from basis-function integrals and two density matrices.
The reference side is an explicit determinant expansion over all orbitals.
Energies are in hartree unless a label says otherwise.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm
from scipy.optimize import minimize
from pyscf import gto

HARTREE_IN_AJ = physical_constants["Hartree energy"][0] * 1e18

mol = gto.M(atom="C 0 0 0", basis="6-31g", spin=2, verbose=0)
S_AO = mol.intor("int1e_ovlp")
H_AO = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
G_AO = mol.intor("int2e", aosym="s1")
NORB = len(S_AO)


# ---------- determinant machinery (the independent side) ----------
def string_operators(norb, nel):
    """Matrices of a+_p a_q between all strings of nel same-spin electrons."""
    strings = list(combinations(range(norb), nel))
    position = {s: k for k, s in enumerate(strings)}
    ops = np.zeros((norb, norb, len(strings), len(strings)))
    for col, s in enumerate(strings):
        for k, q in enumerate(s):
            rest = s[:k] + s[k + 1:]
            for p in range(norb):
                if p in rest:
                    continue
                below = sum(r < p for r in rest)
                new = tuple(sorted(rest + (p,)))
                ops[p, q, position[new], col] = (-1) ** (k + below)
    return strings, position, ops


def excite(ops_a, ops_b, c):
    """All vectors E_pq |c>, as an array [p, q, alpha string, beta string]."""
    return ops_a @ c + c @ ops_b.transpose(0, 1, 3, 2)


def h_times(h, g, ops_a, ops_b, c):
    """H |c> from the second-quantized Hamiltonian."""
    x = excite(ops_a, ops_b, c)
    y = 0.5 * np.tensordot(g, x, axes=([2, 3], [0, 1]))
    one = h - 0.5 * np.einsum("prrs->ps", g)
    return (np.tensordot(one, x, axes=([0, 1], [0, 1]))
            + (ops_a @ y).sum(axis=(0, 1))
            + (y @ ops_b.transpose(0, 1, 3, 2)).sum(axis=(0, 1)))


def full_densities(ops_a, ops_b, c):
    n = len(ops_a)
    x = excite(ops_a, ops_b, c)
    dm1 = np.tensordot(x, c, axes=([2, 3], [0, 1]))
    flat = x.reshape(n * n, -1)
    dm2 = (flat @ flat.T).reshape(n, n, n, n).transpose(1, 0, 2, 3)
    return dm1, dm2 - np.einsum("qr,ps->pqrs", np.eye(n), dm1)


def commutator_gradient(h, g, ops_a, ops_b, c):
    """<c| [E_mn - E_nm, H] |c> for a real vector c."""
    hc = h_times(h, g, ops_a, ops_b, c)
    x = excite(ops_a, ops_b, c)
    t = np.tensordot(x, hc, axes=([2, 3], [0, 1])).T
    return 2 * (t - t.T)


# ---------- active-space operators ----------
def active_operators(nact, na, nb):
    str_a, _, ops_a = string_operators(nact, na)
    str_b, _, ops_b = string_operators(nact, nb)
    dim = len(str_a) * len(str_b)
    e1 = np.zeros((nact, nact, dim, dim))
    for p in range(nact):
        for q in range(nact):
            e1[p, q] = (np.kron(ops_a[p, q], np.eye(len(str_b)))
                        + np.kron(np.eye(len(str_a)), ops_b[p, q]))
    e2 = np.einsum("pqIJ,rsJK->pqrsIK", e1, e1, optimize=True)
    e2 = e2 - np.einsum("qr,psIK->pqrsIK", np.eye(nact), e1)
    return str_a, str_b, e1, e2


def active_densities(e1, e2, c):
    return (e1 @ c) @ c, (e2 @ c) @ c


# ---------- integrals and the derived formula ----------
def mo_integrals(C):
    g = np.einsum("abcd,ap,bq,cr,ds->pqrs", G_AO, C, C, C, C, optimize=True)
    return C.T @ H_AO @ C, g


def two_electron_field(P):
    """Coulomb minus half exchange of a density matrix, basis functions."""
    coulomb = np.tensordot(G_AO, P, axes=([2, 3], [0, 1]))
    exchange = np.tensordot(G_AO, P, axes=([1, 2], [0, 1]))
    return coulomb - 0.5 * exchange


def inactive_fock(C, ninact):
    P = 2 * C[:, :ninact] @ C[:, :ninact].T
    return C.T @ (H_AO + two_electron_field(P)) @ C


def generalized_fock(C, ninact, nact, D, d):
    """F, FI, FA, Q and the only transformed integrals used, (nw|xy)."""
    act = slice(ninact, ninact + nact)
    Ca = C[:, act]
    FI = inactive_fock(C, ninact)
    FA = C.T @ two_electron_field(Ca @ D @ Ca.T) @ C
    g_gaaa = np.einsum("abcd,an,bw,cx,dy->nwxy", G_AO, C, Ca, Ca, Ca,
                       optimize=True)
    Q = np.einsum("vwxy,nwxy->vn", d, g_gaaa)
    F = np.zeros((NORB, NORB))
    F[:ninact] = 2 * (FI + FA)[:ninact]
    F[act] = D @ FI[act] + Q
    return F, FI, FA, Q, g_gaaa


def active_hamiltonian(C, ninact, nact, e1, e2):
    act = slice(ninact, ninact + nact)
    FI = inactive_fock(C, ninact)
    h_diag = np.einsum("ap,ab,bp->p", C, H_AO, C)
    core = (h_diag + np.diag(FI))[:ninact].sum()
    Ca = C[:, act]
    g = np.einsum("abcd,ap,bq,cr,ds->pqrs", G_AO, Ca, Ca, Ca, Ca,
                  optimize=True)
    ham = (np.tensordot(FI[act, act], e1, axes=2)
           + 0.5 * np.tensordot(g, e2, axes=4))
    return ham + core * np.eye(len(ham))


def rotated(C, pairs, angles):
    kappa = np.zeros((NORB, NORB))
    for (m, n), t in zip(pairs, angles):
        kappa[m, n] += t
        kappa[n, m] -= t
    return C @ expm(-kappa)


def slope(f, step=1e-3):
    """Five-point first derivative at zero."""
    return (8 * (f(step) - f(-step)) - f(2 * step) + f(-2 * step)) / (12 * step)


# ---------- starting orbitals: spherically averaged carbon atom ----------
shells = {}
for k, label in enumerate(mol.ao_labels(fmt=None)):
    shells.setdefault(label[3], []).append(k)
s_key = [key for key in shells if key not in ("x", "y", "z")][0]


def symmetry_orbitals(fock):
    cols = {}
    for key, idx in shells.items():
        block = np.ix_(idx, idx)
        vec = eigh(fock[block], S_AO[block])[1]
        for k in range(len(idx)):
            col = np.zeros(NORB)
            col[idx] = vec[:, k]
            cols[key, k] = col * np.sign(col[np.argmax(abs(col))])
    order = [(s_key, 0), (s_key, 1), ("x", 0), ("y", 0), ("z", 0),
             (s_key, 2), ("x", 1), ("y", 1), ("z", 1)]
    return np.array([cols[o] for o in order]).T


occupation = np.array([2, 2, 2 / 3, 2 / 3, 2 / 3, 0, 0, 0, 0])
P = np.zeros((NORB, NORB))
for cycle in range(300):
    C0 = symmetry_orbitals(H_AO + two_electron_field(P))
    P_new = (C0 * occupation) @ C0.T
    change = abs(P_new - P).max()
    P = 0.5 * P + 0.5 * P_new
    if change < 1e-11:
        break
assert change < 1e-9
assert np.allclose(C0.T @ S_AO @ C0, np.eye(NORB), atol=1e-10)

# ---------- general tests: random orbitals, random CI vectors ----------
rng = np.random.default_rng(7)
worst = {"fock": 0.0, "commutator": 0.0, "difference": 0.0,
         "two_virtual": 0.0, "active_eigen": 0.0}
felt_active, felt_inactive, active_random = [], [], []
for ninact, nact, n_alpha, n_beta in ((1, 4, 4, 2), (2, 3, 3, 3)):
    nocc = ninact + nact
    act = slice(ninact, nocc)
    A = rng.normal(size=(NORB, NORB))
    C = C0 @ expm(0.2 * (A - A.T))
    h, g = mo_integrals(C)
    _, pos_a, ops_a = string_operators(NORB, n_alpha)
    _, pos_b, ops_b = string_operators(NORB, n_beta)
    str_a, str_b, e1, e2 = active_operators(nact, n_alpha - ninact,
                                            n_beta - ninact)
    core = tuple(range(ninact))
    rows = [pos_a[core + tuple(v + ninact for v in s)] for s in str_a]
    columns = [pos_b[core + tuple(v + ninact for v in s)] for s in str_b]

    def embed(c_act):
        c = np.zeros((len(pos_a), len(pos_b)))
        c[np.ix_(rows, columns)] = c_act.reshape(len(rows), len(columns))
        return c

    c_act = rng.normal(size=len(str_a) * len(str_b))
    c_act /= np.linalg.norm(c_act)
    c = embed(c_act)
    D, d = active_densities(e1, e2, c_act)
    F = generalized_fock(C, ninact, nact, D, d)[0]
    gradient = 2 * (F - F.T)

    # density factorization for inactive orbitals
    D_full, d_full = full_densities(ops_a, ops_b, c)
    I = np.eye(ninact)
    ina = slice(0, ninact)
    assert np.allclose(D_full[ina, ina], 2 * I, atol=1e-12)
    assert np.allclose(D_full[ina, act], 0, atol=1e-12)
    assert np.allclose(d_full[ina, ina, ina, ina],
                       4 * np.einsum("ij,kl->ijkl", I, I)
                       - 2 * np.einsum("il,jk->ijkl", I, I), atol=1e-12)
    assert np.allclose(d_full[ina, ina, act, act],
                       2 * np.einsum("ij,vw->ijvw", I, D), atol=1e-12)
    assert np.allclose(d_full[ina, act, act, ina],
                       -np.einsum("ij,vw->ivwj", I, D), atol=1e-12)

    # generalized Fock matrix from its full definition
    F_def = D_full @ h.T + np.einsum("mqrs,nqrs->mn", d_full, g, optimize=True)
    worst["fock"] = max(worst["fock"], abs(F - F_def).max())

    # gradient from commutators and from energies of rotated orbitals
    exact = commutator_gradient(h, g, ops_a, ops_b, c)
    worst["commutator"] = max(worst["commutator"], abs(gradient - exact).max())

    def rotated_energy(pair, t):
        h_t, g_t = mo_integrals(rotated(C, [pair], [t]))
        return np.sum(c * h_times(h_t, g_t, ops_a, ops_b, c))

    for pair in ((nocc, 0), (ninact, 0), (nocc + 1, ninact),
                 (ninact + 1, ninact)):
        numeric = slope(lambda t: rotated_energy(pair, t))
        worst["difference"] = max(worst["difference"],
                                  abs(numeric - gradient[pair]))

    # which integrals does the gradient feel?  change one class at a time
    R = rng.normal(size=(NORB,) * 4)
    R = R + R.transpose(1, 0, 2, 3)
    R = R + R.transpose(0, 1, 3, 2)
    R = 0.1 * (R + R.transpose(2, 3, 0, 1))
    is_virtual = (np.arange(NORB) >= nocc).astype(int)
    is_inactive = (np.arange(NORB) < ninact).astype(int)

    def count(flag):
        return (flag[:, None, None, None] + flag[None, :, None, None]
                + flag[None, None, :, None] + flag[None, None, None, :])

    n_vir, n_ina = count(is_virtual), count(is_inactive)

    def response(mask):
        new = commutator_gradient(h, g + R * mask, ops_a, ops_b, c)
        return abs(new - exact).max()

    worst["two_virtual"] = max(worst["two_virtual"], response(n_vir >= 2))
    felt_active.append(response((n_vir == 1) & (n_ina == 0)))
    felt_inactive.append(response((n_vir <= 1) & (n_ina >= 1)))

    # active-active rotations: redundant for a CI eigenvector only
    active_random.append(abs(gradient[act, act]).max())
    ham = active_hamiltonian(C, ninact, nact, e1, e2)
    energies, vectors = eigh(ham)
    ground = vectors[:, 0]
    cg = embed(ground)
    e_full = np.sum(cg * h_times(h, g, ops_a, ops_b, cg))
    assert abs(e_full - energies[0]) < 1e-9
    Dg, dg = active_densities(e1, e2, ground)
    Fg = generalized_fock(C, ninact, nact, Dg, dg)[0]
    worst["active_eigen"] = max(worst["active_eigen"],
                                2 * abs(Fg - Fg.T)[act, act].max())

assert worst["fock"] < 1e-9
assert worst["commutator"] < 1e-9
assert worst["difference"] < 1e-7
assert worst["two_virtual"] < 1e-9
assert worst["active_eigen"] < 1e-9
assert min(felt_active) > 1e-2 and min(felt_inactive) > 1e-2
assert min(active_random) > 1e-3

# ---------- worked example: carbon 3P, four electrons in 2s 2p ----------
NI, NA = 1, 4
names = ["1s", "2s", "2px", "2py", "2pz", "3s", "3px", "3py", "3pz"]
str_a, str_b, e1, e2 = active_operators(NA, 3, 1)
reflection = [0, 1, 2, 4]      # odd under x -> -x, y -> -y, z -> -z as bits


def label_of(string):
    out = 0
    for v in string:
        out ^= reflection[v]
    return out


dets = [(a, b) for a in str_a for b in str_b]
selected = [k for k, (a, b) in enumerate(dets)
            if label_of(a) ^ label_of(b) == 1 ^ 2]
assert [dets[k] for k in selected] == [((0, 1, 2), (0,)), ((1, 2, 3), (3,))]


def carbon_state(C):
    ham = active_hamiltonian(C, NI, NA, e1, e2)
    w, v = eigh(ham[np.ix_(selected, selected)])
    c = np.zeros(len(dets))
    c[selected] = v[:, 0] * np.sign(v[0, 0])
    return w[0], c, ham


E0, c0, ham0 = carbon_state(C0)
lowest = np.linalg.eigvalsh(ham0)
assert np.allclose(lowest[:3], E0, atol=1e-8) and lowest[3] > E0 + 1e-3
D, d = active_densities(e1, e2, c0)
F, FI, FA, Q, g_gaaa = generalized_fock(C0, NI, NA, D, d)
gradient = 2 * (F - F.T)
h_mo, g_mo = mo_integrals(C0)
D_all = np.zeros((NORB, NORB))
D_all[0, 0] = 2
D_all[1:5, 1:5] = D
assert abs(0.5 * (np.sum(D_all * h_mo) + np.trace(F)) - E0) < 1e-9

# Q for the 3s-2s rotation worked by hand from the two determinants
c1, c2 = c0[selected]
A_int, B_int, K_int = g_mo[5, 1, 1, 1], g_mo[5, 1, 2, 2], g_mo[5, 2, 1, 2]
Q_hand = c1**2 * (2 * A_int + 4 * B_int - 2 * K_int) + 2 * c1 * c2 * K_int
assert abs(Q_hand - Q[0, 5]) < 1e-10

pairs = [(1, 0), (5, 0), (5, 1), (6, 2), (7, 3), (8, 4)]
numeric = [slope(lambda t: carbon_state(rotated(C0, [p], [t]))[0])
           for p in pairs]
assert np.allclose(numeric, [gradient[p] for p in pairs], atol=1e-7)
others = abs(np.tril(gradient))
for p in pairs:
    others[p] = 0
assert others.max() < 1e-8

# minimize using energies only; the derived gradient must vanish there.
# Energies resolve about 1e-13, which fixes stiff gradients to some 1e-6.
best = minimize(lambda x: carbon_state(rotated(C0, pairs, x))[0],
                np.zeros(len(pairs)), method="BFGS", jac="3-point",
                options={"gtol": 1e-6, "maxiter": 200})
C_opt = rotated(C0, pairs, best.x)
E_opt, c_opt, _ = carbon_state(C_opt)
D_opt, d_opt = active_densities(e1, e2, c_opt)
F_opt = generalized_fock(C_opt, NI, NA, D_opt, d_opt)[0]
g_opt = 2 * abs(F_opt - F_opt.T).max()
assert g_opt < 5e-5 and E_opt < E0

# ---------- output ----------
print("TESTS, random orbitals and CI vectors, two partitions (hartree)")
print(f"F, Fock form vs full definition, max error: {worst['fock']:.1e}")
print(f"gradient vs commutator, max error: {worst['commutator']:.1e}")
print(f"gradient vs finite difference, max error: {worst['difference']:.1e}")
print("largest gradient change when integrals are altered:")
print(f"  two or more virtual indices: {worst['two_virtual']:.1e}")
print(f"  one virtual, three active (smaller case): {min(felt_active):.3f}")
print(f"  with inactive, at most one virtual: {min(felt_inactive):.3f}")
print(f"active-active gradient, CI eigenvector: {worst['active_eigen']:.1e}")
print(f"active-active gradient, random CI vector: {min(active_random):.3f}")
print("CARBON 3P, 6-31G, averaged-field starting orbitals (hartree)")
print(f"orbitals: {NORB}, inactive {NI}, active {NA}, virtual {NORB-NI-NA}")
print(f"determinants in active space: {len(dets)}, used: {len(selected)}")
print(f"c1 = {c1:.6f}, c2 = {c2:.6f} (no unit)")
print("occupations 2s 2px 2py 2pz (no unit):",
      " ".join(f"{x:.6f}" for x in np.diag(D)))
print(f"starting energy: {E0:.8f} hartree")
print("rotation m-n: FI_mn, FA_mn, Q, F_mn, F_nm, gradient (hartree)")
for m, n in pairs:
    if 1 <= n <= 4:
        q_text = f"{Q[n - 1, m]:.6f}"
    elif 1 <= m <= 4:
        q_text = f"{Q[m - 1, n]:.6f}"
    else:
        q_text = "none"
    print(f"  {names[m]}-{names[n]}: {FI[m, n]:.6f}, {FA[m, n]:.6f}, {q_text}, "
          f"{F[m, n]:.6f}, {F[n, m]:.6f}, {gradient[m, n]:.6f}")
print("3s-2s rotation by hand (hartree):")
print(f"  A = (3s 2s|2s 2s) = {A_int:.6f}")
print(f"  B = (3s 2s|2px 2px) = {B_int:.6f}")
print(f"  K = (3s 2px|2s 2px) = {K_int:.6f}")
print(f"  Q from c1, c2, A, B, K = {Q_hand:.6f}")
print(f"  gradient by finite difference = {numeric[2]:.6f}")
print(f"  gradient in attojoule = {gradient[5, 1] * HARTREE_IN_AJ:.6f} aJ")
print(f"optimized energy: {E_opt:.8f} hartree = {E_opt*HARTREE_IN_AJ:.5f} aJ")
print(f"energy lowering: {E0 - E_opt:.8f} hartree")
print(f"largest gradient before: {abs(gradient).max():.6f} hartree")
print(f"largest gradient at optimum: {g_opt:.1e} hartree")
print("optimized occupations 2s 2px 2py 2pz (no unit):",
      " ".join(f"{x:.6f}" for x in np.diag(D_opt)))
print(f"(nw|xy) array entries: {g_gaaa.size}, full (pq|rs): {g_mo.size}")
n_big, a_big = 500, 10
print(f"storage for {n_big} orbitals, {a_big} active, 8 bytes per entry:")
print(f"  (nw|xy): {8 * n_big * a_big**3 / 1e6:.1f} MB")
print(f"  full (pq|rs): {8 * n_big**4 / 1e9:.1f} GB")
print("all tests passed")
```

Printed output:

```
TESTS, random orbitals and CI vectors, two partitions (hartree)
F, Fock form vs full definition, max error: 1.1e-14
gradient vs commutator, max error: 7.1e-15
gradient vs finite difference, max error: 7.1e-12
largest gradient change when integrals are altered:
  two or more virtual indices: 8.9e-15
  one virtual, three active (smaller case): 0.695
  with inactive, at most one virtual: 4.064
active-active gradient, CI eigenvector: 1.2e-14
active-active gradient, random CI vector: 0.200
CARBON 3P, 6-31G, averaged-field starting orbitals (hartree)
orbitals: 9, inactive 1, active 4, virtual 4
determinants in active space: 16, used: 2
c1 = 0.990405, c2 = -0.138198 (no unit)
occupations 2s 2px 2py 2pz (no unit): 1.961803 1.000000 1.000000 0.038197
starting energy: -37.67505115 hartree
rotation m-n: FI_mn, FA_mn, Q, F_mn, F_nm, gradient (hartree)
  2s-1s: 0.046213, -0.046574, -0.096143, -0.005482, -0.000721, -0.009522
  3s-1s: 0.030057, -0.030230, none, 0.000000, -0.000346, 0.000693
  3s-2s: -0.317743, 0.319021, 0.621136, 0.000000, -0.002213, 0.004426
  3px-2px: -0.456060, 0.438921, 0.370379, 0.000000, -0.085681, 0.171362
  3py-2py: -0.456060, 0.438921, 0.370379, 0.000000, -0.085681, 0.171362
  3pz-2pz: -0.456060, 0.486808, 0.002560, 0.000000, -0.014860, 0.029721
3s-2s rotation by hand (hartree):
  A = (3s 2s|2s 2s) = 0.125417
  B = (3s 2s|2px 2px) = 0.100205
  K = (3s 2px|2s 2px) = 0.008085
  Q from c1, c2, A, B, K = 0.621136
  gradient by finite difference = 0.004426
  gradient in attojoule = 0.019298 aJ
optimized energy: -37.69560914 hartree = -164.34323 aJ
energy lowering: 0.02055799 hartree
largest gradient before: 0.171362 hartree
largest gradient at optimum: 2.8e-07 hartree
optimized occupations 2s 2px 2py 2pz (no unit): 1.955110 1.000000 1.000000 0.044890
(nw|xy) array entries: 576, full (pq|rs): 6561
storage for 500 orbitals, 10 active, 8 bytes per entry:
  (nw|xy): 4.0 MB
  full (pq|rs): 500.0 GB
all tests passed
```
